# Why Supercell Cost Grows Quadratically, Then Cubically, at Fixed k-Point Spacing: a program that tests the result

```python
"""
Result under test: at fixed k-point spacing, a calculation costing N^3 per
k-point (N atoms) costs N^2 in total while the mesh can shrink, and N^3 once
the enlarged directions have a single mesh division.

Symbols: cells = reference cells along x, y, z in the supercell;
mesh = k-point divisions along x, y, z (Gamma included);
multiply-adds = scalar operations counted while a Householder reduction runs.
Model: rocksalt lattice, one orbital per atom, site energies +/-DELTA,
nearest-neighbour hopping -HOP, lower half of the states doubly occupied.
"""
import itertools
import math
import numpy as np
from scipy import constants as const
from scipy.linalg import eigvalsh_tridiagonal
from scipy.optimize import brentq

EDGE_NM = 0.65      # rough PbTe cubic cell edge
BASE_MESH = 4
DELTA = 0.5         # eV
HOP = 0.5           # eV
CUTOFF_EV = 400.0
BANDS_PER_ATOM = (4 + 6) / 2 / 2   # Pb 4 and Te 6 valence electrons


def hamiltonian(cells, fractions):
    """Bloch Hamiltonian of the supercell; fractions = k / reciprocal vectors."""
    sizes = [2 * c for c in cells]
    total = np.zeros((math.prod(sizes),) * 2, dtype=complex)
    for axis in range(3):
        factors = [np.eye(s) for s in sizes]
        size = sizes[axis]
        shift = np.zeros((size, size), dtype=complex)
        for j in range(size):
            crosses = j == size - 1
            phase = np.exp(2j * np.pi * fractions[axis]) if crosses else 1.0
            shift[(j + 1) % size, j] = phase
        factors[axis] = shift + shift.conj().T
        total -= HOP * np.kron(np.kron(factors[0], factors[1]), factors[2])
    signs = [(-1.0) ** np.arange(s) for s in sizes]
    stagger = np.kron(np.kron(signs[0], signs[1]), signs[2])
    total += DELTA * np.diag(stagger)
    if np.abs(total.imag).max() < 1e-12:
        return total.real.copy()
    return total


def counted_eigenvalues(matrix):
    """Eigenvalues by Householder reduction, with its multiply-add count."""
    block = matrix.copy()
    size = len(block)
    diagonal, off = np.empty(size), np.empty(size - 1)
    count = 0
    for step in range(size - 1):
        diagonal[step] = block[0, 0].real
        u = block[1:, 0].copy()
        norm = math.sqrt(np.vdot(u, u).real)
        count += u.size
        off[step] = norm
        lead = abs(u[0])
        if norm == 0.0:
            u[0] = 1.0
            length = 1.0
        else:
            u[0] += norm * (u[0] / lead if lead > 0 else 1.0)
            length = math.sqrt(2 * norm * (norm + lead))
        u *= math.sqrt(2.0) / length
        count += u.size
        block = block[1:, 1:]
        p = block @ u
        count += block.size
        overlap = np.vdot(u, p).real
        count += u.size
        w = p - 0.5 * overlap * u
        count += u.size
        block -= np.outer(u, w.conj()) + np.outer(w, u.conj())
        count += 2 * block.size
    diagonal[-1] = block[0, 0].real
    values = eigvalsh_tridiagonal(diagonal, off, lapack_driver='sterf')
    return values, count


def calculate(cells, mesh, use_time_reversal=False):
    """Run all k-points; return energy per atom and counted work."""
    atoms = 8 * math.prod(cells)
    energy, work, real_work, points = 0.0, 0, 0, 0
    for index in itertools.product(*(range(m) for m in mesh)):
        weight = 1
        if use_time_reversal:
            partner = tuple((-i) % m for i, m in zip(index, mesh))
            if partner < index:
                continue
            weight = 1 if partner == index else 2
        matrix = hamiltonian(cells, [i / m for i, m in zip(index, mesh)])
        values, count = counted_eigenvalues(matrix)
        energy += weight * 2 * values[values < 0].sum()
        work += count
        real_work += count * (4 if np.iscomplexobj(matrix) else 1)
        points += 1
    energy /= atoms * math.prod(mesh)
    return dict(atoms=atoms, energy=energy, work=work,
                real_work=real_work, points=points)


def bloch_energy(effective_mesh):
    """Energy per atom from the two-band dispersion, no supercell."""
    cosines = [np.cos(np.pi * np.arange(2 * m) / m) for m in effective_mesh]
    band = 2 * HOP * (cosines[0][:, None, None] + cosines[1][None, :, None]
                      + cosines[2][None, None, :])
    return -np.sqrt(DELTA**2 + band**2).mean()


def exponent(first, second):
    return (math.log(second['work'] / first['work'])
            / math.log(second['atoms'] / first['atoms']))


# The counted eigensolver against a library solver, and its closed count
rng = np.random.default_rng(1)
trial = rng.normal(size=(40, 40)) + 1j * rng.normal(size=(40, 40))
trial = trial + trial.conj().T
values, count = counted_eigenvalues(trial)
assert np.allclose(values, np.linalg.eigvalsh(trial), atol=1e-10)
assert count == 40**3 + 40**2 / 2 - 3 * 40 / 2

# Uniform enlargement at constant (or just finer) k-point spacing
uniform = {}
for L in (1, 2, 3, 4, 5):
    m = -(-BASE_MESH // L)
    run = calculate((L,) * 3, (m,) * 3)
    run['mesh'] = m
    uniform[L] = run
    assert abs(run['energy'] - bloch_energy((L * m,) * 3)) < 1e-9
assert abs(uniform[1]['energy'] - uniform[2]['energy']) < 1e-9
assert abs(uniform[1]['energy'] - uniform[4]['energy']) < 1e-9
# Lower-order terms of the count shift the exponents by up to about 0.02
assert abs(exponent(uniform[1], uniform[2]) - 2) < 0.03
assert abs(exponent(uniform[2], uniform[4]) - 2) < 0.03
assert abs(exponent(uniform[4], uniform[5]) - 3) < 0.03
assert abs(exponent(uniform[2], uniform[3]) - 3) < 0.03

# Control: the mesh is not reduced, so the saving must vanish
kept = calculate((2,) * 3, (BASE_MESH,) * 3)
assert abs(exponent(uniform[1], kept) - 3) < 0.03
assert abs(kept['energy'] - bloch_energy((2 * BASE_MESH,) * 3)) < 1e-9

# Integer meshes: excess over the ideal number of k-points
excess = max((math.ceil(y) / y)**3 for y in np.linspace(1.0001, 12, 20001))
assert 7.9 < excess < 8
ideal_points = (BASE_MESH / 3)**3
excess_216 = uniform[3]['points'] / ideal_points

# Enlargement along one direction only
line = {}
for L in (1, 2, 4, 8, 16):
    m = max(1, BASE_MESH // L)
    line[L] = calculate((L, 1, 1), (m, BASE_MESH, BASE_MESH))
    reference = bloch_energy((L * m, BASE_MESH, BASE_MESH))
    assert abs(line[L]['energy'] - reference) < 1e-9
for L, power in ((1, 2), (2, 2), (4, 3), (8, 3)):
    assert abs(exponent(line[L], line[2 * L]) - power) < 0.03
assert line[16]['points'] == BASE_MESH**2
doubling = line[16]['work'] / line[8]['work']

# Time reversal and real arithmetic, with Bloch phases on the cell boundary.
# Only this phase convention makes some 8-atom matrices complex: the crystal
# has inversion symmetry, so a suitable basis makes every matrix real. The
# 8 -> 64 cost ratio would then be about 110 (exponent 2.26).
reduced = calculate((1,) * 3, (BASE_MESH,) * 3, use_time_reversal=True)
assert abs(reduced['energy'] - uniform[1]['energy']) < 1e-10
assert reduced['points'] == (BASE_MESH**3 + 8) // 2
for L in (2, 4):
    assert uniform[L]['real_work'] == uniform[L]['work']
growth_saved_1 = uniform[2]['real_work'] / reduced['real_work']
growth_saved_2 = uniform[4]['real_work'] / uniform[2]['real_work']

# Error of the k-meshes themselves
dense = bloch_energy((48,) * 3)
dense_shift = abs(dense - bloch_energy((24,) * 3))
assert dense_shift < 1e-5

# Plane-wave work: dense products against Fourier transforms
bohr_nm = const.physical_constants['Bohr radius'][0] * 1e9
hartree_ev = const.physical_constants['Hartree energy in eV'][0]
edge = EDGE_NM / bohr_nm
k_cut = math.sqrt(2 * CUTOFF_EV / hartree_ev)
waves_per_atom = edge**3 / 8 * k_cut**3 / (6 * math.pi**2)
grid_per_atom = edge**3 / 8 * (4 * k_cut / (2 * math.pi))**3
radius = k_cut * 2 * edge / (2 * math.pi)
axis = np.arange(-int(radius) - 1, int(radius) + 2)
squares = (axis[:, None, None]**2 + axis[None, :, None]**2
           + axis[None, None, :]**2)
counted_waves = int((squares < radius**2).sum())
assert abs(counted_waves / (64 * waves_per_atom) - 1) < 0.01


def counted_fft(x):
    """Radix-2 transform; complex product 6 flops, complex sum 2 flops."""
    if x.size == 1:
        return x, 0
    even, flops_even = counted_fft(x[::2])
    odd, flops_odd = counted_fft(x[1::2])
    turned = np.exp(-2j * np.pi * np.arange(odd.size) / x.size) * odd
    flops = flops_even + flops_odd + (6 + 2 + 2) * odd.size
    return np.concatenate([even + turned, even - turned]), flops


signal = rng.normal(size=256) + 0j
transform, fft_flops = counted_fft(signal)
assert np.allclose(transform, np.fft.fft(signal))
assert fft_flops == 5 * 256 * 8


def pass_flops(atoms):
    """Dense and Fourier flops for one pass at one k-point."""
    bands = BANDS_PER_ATOM * atoms
    grid = grid_per_atom * atoms
    dense_part = 3 * 8 * bands**2 * waves_per_atom * atoms
    fourier_part = 2 * bands * 5 * grid * math.log2(grid)
    return dense_part, fourier_part


atoms_floor = 8 * BASE_MESH**3


def total_flops(atoms):
    return sum(pass_flops(atoms)) * max(1.0, atoms_floor / atoms)


def balance(atoms):
    dense_part, fourier_part = pass_flops(atoms)
    return dense_part - fourier_part


crossover = brentq(balance, 2, 5000)
plane_wave = []
for atoms in (8, 64, 256, 1000):
    dense_part, fourier_part = pass_flops(atoms)
    share = dense_part / (dense_part + fourier_part)
    log_grid = math.log(grid_per_atom * atoms)
    formula = 2 * share + (1 - share) * (1 + 1 / log_grid)
    formula += 1 if atoms > atoms_floor else 0
    h = 1e-4
    slope = math.log(total_flops(atoms * math.exp(h))
                     / total_flops(atoms * math.exp(-h))) / (2 * h)
    assert abs(slope - formula) < 1e-5
    plane_wave.append((atoms, share, slope))

# Report
length = EDGE_NM * BASE_MESH
print(f"reference cell: 8 atoms, edge {EDGE_NM} nm, mesh {BASE_MESH}^3")
print(f"model: site energies +/-{DELTA} eV, hopping {HOP} eV")
print(f"k-point spacing: {2 * math.pi / length:.3f} 1/nm")
print(f"edge at which one k-point suffices: {length:.2f} nm")
print(f"atoms at which one k-point suffices: {atoms_floor}")
print("uniform growth: atoms, edge, mesh, k-points, multiply-adds, energy")
for L, run in uniform.items():
    print(f"  {run['atoms']:4d}  {L * EDGE_NM:.2f} nm  {run['mesh']}^3"
          f"  {run['points']:2d}  {run['work']:.4e}"
          f"  {run['energy']:.6f} eV/atom")
for i, j in ((1, 2), (2, 4), (2, 3), (3, 4), (4, 5)):
    ratio = uniform[j]['work'] / uniform[i]['work']
    print(f"cost ratio {uniform[i]['atoms']} -> {uniform[j]['atoms']} atoms:"
          f" {ratio:.3f}, exponent {exponent(uniform[i], uniform[j]):.3f}")
print(f"mesh kept at 4^3, 8 -> 64 atoms: cost ratio"
      f" {kept['work'] / uniform[1]['work']:.1f},"
      f" exponent {exponent(uniform[1], kept):.3f}")
print(f"ideal k-point number at 216 atoms: {ideal_points:.3f}")
print(f"excess of k-points at 216 atoms: factor {excess_216:.3f}")
print(f"largest excess found in scan: factor {excess:.3f}")
print("growth along one axis: atoms, k-points, multiply-adds")
for run in line.values():
    print(f"  {run['atoms']:3d}  {run['points']:2d}  {run['work']:.4e}")
for L in (1, 2, 4, 8):
    print(f"one-axis exponent {line[L]['atoms']} -> {line[2 * L]['atoms']}"
          f" atoms: {exponent(line[L], line[2 * L]):.3f}")
print(f"k-points of 4^3 mesh after time reversal: {reduced['points']}")
print(f"real multiplications, 8 atoms, full mesh:"
      f" {uniform[1]['real_work']:.4e}, reduced: {reduced['real_work']:.4e}")
print(f"cost ratio with both savings, boundary phases, 8 -> 64: {growth_saved_1:.2f},"
      f" 64 -> 512: {growth_saved_2:.2f}")
print(f"cost factor for doubled matrix dimension: {doubling:.3f}")
for m in (4, 5, 6):
    error = 1000 * (bloch_energy((m,) * 3) - dense)
    print(f"k-mesh error, effective mesh {m}^3: {error:.4f} meV/atom")
print(f"shift of dense reference, 24^3 -> 48^3: {1000 * dense_shift:.1e}"
      " meV/atom")
print(f"plane waves per atom at {CUTOFF_EV:.0f} eV: {waves_per_atom:.1f};"
      f" bands per atom: {BANDS_PER_ATOM}")
print(f"plane waves in 64-atom cell: counted {counted_waves},"
      f" formula {64 * waves_per_atom:.0f}")
print(f"Fourier grid points per atom: {grid_per_atom:.0f}")
print(f"dense work equals Fourier work at {crossover:.1f} atoms")
for atoms, share, slope in plane_wave:
    print(f"plane-wave estimate, {atoms} atoms: dense share {share:.3f},"
          f" local exponent {slope:.3f}")
print("all tests passed")
```

It prints:

```
reference cell: 8 atoms, edge 0.65 nm, mesh 4^3
model: site energies +/-0.5 eV, hopping 0.5 eV
k-point spacing: 2.417 1/nm
edge at which one k-point suffices: 2.60 nm
atoms at which one k-point suffices: 512
uniform growth: atoms, edge, mesh, k-points, multiply-adds, energy
     8  0.65 nm  4^3  64  3.4048e+04  -1.172741 eV/atom
    64  1.30 nm  2^3   8  2.1128e+06  -1.172741 eV/atom
   216  1.95 nm  2^3   8  8.0806e+07  -1.173124 eV/atom
   512  2.60 nm  1^3   1  1.3435e+08  -1.172741 eV/atom
  1000  3.25 nm  1^3   1  1.0005e+09  -1.173240 eV/atom
cost ratio 8 -> 64 atoms: 62.053, exponent 1.985
cost ratio 64 -> 512 atoms: 63.589, exponent 1.997
cost ratio 64 -> 216 atoms: 38.246, exponent 2.996
cost ratio 216 -> 512 atoms: 1.663, exponent 0.589
cost ratio 512 -> 1000 atoms: 7.447, exponent 2.999
mesh kept at 4^3, 8 -> 64 atoms: cost ratio 496.4, exponent 2.985
ideal k-point number at 216 atoms: 2.370
excess of k-points at 216 atoms: factor 3.375
largest excess found in scan: factor 7.998
growth along one axis: atoms, k-points, multiply-adds
    8  64  3.4048e+04
   16  32  1.3440e+05
   32  16  5.3171e+05
   64  16  4.2255e+06
  128  16  3.3682e+07
one-axis exponent 8 -> 16 atoms: 1.981
one-axis exponent 16 -> 32 atoms: 1.984
one-axis exponent 32 -> 64 atoms: 2.990
one-axis exponent 64 -> 128 atoms: 2.995
k-points of 4^3 mesh after time reversal: 36
real multiplications, 8 atoms, full mesh: 1.2342e+05, reduced: 6.3840e+04
cost ratio with both savings, boundary phases, 8 -> 64: 33.09, 64 -> 512: 63.59
cost factor for doubled matrix dimension: 7.971
k-mesh error, effective mesh 4^3: 0.4035 meV/atom
k-mesh error, effective mesh 5^3: -0.0961 meV/atom
k-mesh error, effective mesh 6^3: 0.0199 meV/atom
shift of dense reference, 24^3 -> 48^3: 1.3e-11 meV/atom
plane waves per atom at 400 eV: 623.6; bands per atom: 2.5
plane waves in 64-atom cell: counted 39847, formula 39910
Fourier grid points per atom: 9528
dense work equals Fourier work at 47.9 atoms
plane-wave estimate, 8 atoms: dense share 0.162, local exponent 1.237
plane-wave estimate, 64 atoms: dense share 0.567, local exponent 1.599
plane-wave estimate, 256 atoms: dense share 0.826, local exponent 1.838
plane-wave estimate, 1000 atoms: dense share 0.944, local exponent 2.948
all tests passed
```
